# Gate and Access-Region Trapping in the Linear-Regime Resistance of a Transistor, part 1

(Sections cited here and not found follow in the second part.)

## First half: trapped charge under the gate

A field-effect transistor with a two-dimensional electron channel, such as an AlGaN/GaN device, is held for some time at a stressing bias and then probed at a very small drain bias. During the stress, electrons have been captured either in the barrier under the gate or at the surface of the ungated region between gate and drain. The probe is so short that the captured charge does not change while the resistance is read. The problem is to find how much resistance each kind of trapping adds, and how that addition depends on the gate voltage $V_G$ at which the probe is made.

The algebra uses atomic units, $\hbar=m_e=e=4\pi\varepsilon_0=1$, so an electron has charge $-1$ and a voltage is numerically an energy. The gate width is $W$, the gate length $L_g$, the barrier thickness $d$ and the dielectric constant $\kappa$, taken equal in barrier and channel material. The channel has areal electron density $n$, effective mass $m$ and a mobility $\mu$ that does not depend on $n$. Energies are measured from the Fermi level of the channel.

### (a) Resistance at small drain bias

**Express the resistance through the channel density $n(x)$, and state which parts of the device drop out of a before-and-after comparison at fixed $V_G$.**

**Solution.** Let $V(x)$ be the channel voltage at position $x$ between source and drain. For slow variation along $x$, the current through a cross-section is charge density times drift velocity times width:

$$I=W\mu\,n(x)\,\frac{dV}{dx}.$$

In the steady state $I$ is the same at every $x$. Dividing by $W\mu n$ and integrating from source to drain gives

$$V_{DS}=I\int\frac{dx}{W\mu\,n(x)} .$$

The density itself depends on the local voltage, because the gate acts on the difference $V_G-V(x)$. This dependence changes $n$ by an amount proportional to $V_{DS}$, so it vanishes from the ratio $V_{DS}/I$ as $V_{DS}\to0$. The linear-regime resistance is therefore

$$R=\int\frac{dx}{W\mu\,n(x)}+R_c ,\qquad(1)$$

with $n(x)$ taken at zero drain bias and $R_c$ the contact resistance.

Resistances of successive segments add. If trapping alters the density in one segment, the contacts and all other segments contribute equally before and after, and they cancel in the difference $\Delta R$. If trapping occurs in two separate segments, the two increments add. Each can thus be found on its own.

### (b) What a trapped sheet does to the gate characteristic

**The gate metal forms a barrier of height $\phi_B$ with the semiconductor barrier layer, whose conduction band lies $\Delta E_c$ above that of the channel. The interface carries a fixed positive polarization charge $\sigma_p$ per area. A uniform sheet of $N_t$ trapped electrons per area lies at a distance $x_t<d$ below the gate. The field deep in the buffer below the channel is zero. Find the relation between $V_G$ and $n$.**

**Solution.** Let $y$ be the depth below the gate and $U(y)$ the conduction-band energy of an electron. The electrostatic potential $\psi$ obeys $\psi''=-4\pi\rho/\kappa$, and the electron energy is $-\psi$ plus a material constant, so within a layer

$$U''=\frac{4\pi}{\kappa}\rho .$$

A sheet of charge $s$ per area makes $U'$ jump upward by $4\pi s/\kappa$ when it is crossed in the direction of increasing $y$.

Below the interface $U'=0$. The sheet at the interface has net charge $\sigma_p-n$, the channel being treated as thin. Just above it,

$$U'=-\frac{4\pi}{\kappa}(\sigma_p-n)\qquad(x_t<y<d).$$

Crossing the trapped sheet, of charge $-N_t$, toward the gate subtracts its jump $-4\pi N_t/\kappa$:

$$U'=-\frac{4\pi}{\kappa}(\sigma_p-n)+\frac{4\pi}{\kappa}N_t\qquad(0<y<x_t).$$

A positive gate voltage lowers the electron energies in the metal, whose Fermi level is at $-V_G$. The band therefore starts at $U(0)=\phi_B-V_G$. Integrating the two constant slopes over their layers gives the barrier-side value at the interface,

$$U(d^-)=\phi_B-V_G-\frac{4\pi d}{\kappa}(\sigma_p-n)+\frac{4\pi x_t}{\kappa}N_t .$$

The channel band edge is lower by $\Delta E_c$. If the Fermi level lies $E_F$ above that edge, the edge is at $-E_F$, so $U(d^-)-\Delta E_c=-E_F$. Solving for $V_G$,

$$V_G=V_T+S+\frac{4\pi d}{\kappa}\,n+E_F(n),\qquad(2)$$

$$V_T=\phi_B-\Delta E_c-\frac{4\pi d}{\kappa}\sigma_p,\qquad S=\frac{4\pi x_t}{\kappa}N_t .\qquad(3)$$

The trapped density enters through $S$ alone. Whatever function $n(V_G)$ the device had before trapping, afterward it has the same function displaced by $S$ toward positive gate voltage. This rigid displacement relies on the charge lying between gate and channel and on its being fixed. Charge captured below the channel would put a field into the buffer and change the confinement of the electrons, and (2) would not cover it.

The distance $x_t$ in $S$ has a simple meaning. A trapped electron close to the gate is screened by the metal and has little effect on the channel. One close to the channel has nearly the full lever arm $d$.

### (c) The added resistance under linear charge control

**Find $E_F(n)$ for a single two-dimensional subband in the degenerate limit, and from it the resistance added by the trapped sheet at fixed $V_G$. Examine the result for small $S$ and near its singularity.**

**Solution.** With two spin states, the number of states per area in a ring of wavevectors is $2\cdot2\pi k\,dk/(2\pi)^2=k\,dk/\pi$. Since $E=k^2/2m$ gives $k\,dk=m\,dE$, the density of states is the constant

$$D=\frac{m}{\pi}.$$

When the thermal energy is small compared with $E_F$, the states are filled up to $E_F$, so $n=DE_F$. Define the overdrive before trapping,

$$u=V_G-V_T .$$

Equation (2) without traps then reads $u=n\,(4\pi d/\kappa+\pi/m)$, that is,

$$n=Cu,\qquad \frac1C=\frac{4\pi d}{\kappa}+\frac{\pi}{m}.\qquad(4)$$

The second term is the energy cost of filling the subband, which acts as a capacitance in series with the barrier. With traps present, $n=C(u-S)$.

The density is uniform under the gate, so (1) gives that segment the resistance $L_g/(W\mu n)$. Subtracting the value before trapping from the value after,

$$\Delta R_g=\frac{L_g}{W\mu C}\left[\frac1{u-S}-\frac1u\right]
=\frac{L_g}{W\mu C}\,\frac{u-(u-S)}{u(u-S)},$$

$$\boxed{\;\Delta R_g=\frac{L_g}{W\mu C}\,\frac{S}{u\,(u-S)}\;}\qquad(u>S).\qquad(5)$$

Far above threshold, $u\gg S$, the second factor becomes $S/u^2$. The increment is then proportional to the trapped density and falls as the inverse square of the overdrive.

As the gate voltage is lowered, that approximation fails before $u=0$ is reached. The singularity of (5) is at $u=S$, the threshold of the device with its traps filled. Close to it the first term in the bracket dominates and

$$\Delta R_g\simeq\frac{L_g}{W\mu C}\,\frac1{u-S}.$$

The strength of this pole does not contain $S$; the trapped charge determines where the pole lies. Physically, a fixed number of channel electrons has been removed at each $V_G$. Their loss matters little when the channel holds many and becomes decisive when it holds hardly more than that number. Relative to the gated resistance before trapping, the increase is $\Delta R_g/R_g=S/(u-S)$.

### (d) What becomes of the divergence at finite temperature

**Replace the degenerate limit by Fermi statistics at temperature $T$. Determine the resistance increment below threshold, the sign of the error of (5) above it, and the channel density that remains at the shifted threshold.**

**Solution.** Keep the single subband of part (c) at a fixed energy. The density is the occupied part of a constant density of states:

$$n=\int_0^\infty\frac{D\,dE}{1+e^{(E-E_F)/kT}}=DkT\ln\!\left(1+e^{E_F/kT}\right).$$

Exponentiating gives $e^{E_F/kT}=e^{n/DkT}-1$. Taking the logarithm and extracting the factor $e^{n/DkT}$,

$$E_F=\frac nD+kT\ln\!\left(1-e^{-n/DkT}\right).$$

With (2) and (4), the charge control without traps becomes

$$u=\frac nC+kT\ln\!\left(1-e^{-n/DkT}\right).\qquad(6)$$

The logarithm is negative, and it goes to $-\infty$ as $n\to0$. Every finite $u$ therefore corresponds to a positive density, and the resistance is finite at every gate voltage. The pole in (5) is a property of linear charge control.

*Below threshold.* When $n\ll DkT$, the logarithm is $\ln(n/DkT)$. When also $n/C\ll kT$, the first term of (6) is negligible, and $n=DkT\,e^{u/kT}$. The second condition reads $(D/C)\,e^{u/kT}\ll1$. If $u$ lies several $kT$ below $-kT\ln(D/C)$, both conditions hold before trapping and after it, where $u$ is replaced by $u-S$. Hence

$$\Delta R_g=\frac{L_g}{W\mu DkT}\,e^{-u/kT}\left(e^{S/kT}-1\right).\qquad(7)$$

The increment keeps growing as the gate voltage is lowered, by a factor $e$ for each $kT$. The power law has turned into an exponential.

This rate depends on the subband staying at a fixed energy, which needs a confining field that remains when the channel is empty. Without such a field, as in part (b), the well flattens and many levels fill. Classically, the squared field at the interface is then proportional to the electron density there, hence to $e^{E_F/kT}$. Since $n$ is proportional to the field, it varies as $e^{u/2kT}$, and the increment grows by a factor $e$ only for each $2kT$.

*Above threshold.* Write (6) as $n=C(u+\eta)$ with $\eta=-kT\ln(1-e^{-n/DkT})>0$. The correction $\eta$ is larger at smaller density. Let its value be $\eta_1$ after trapping and $\eta_2$ before, so $\eta_1>\eta_2$. Relative to linear control, the inverse densities are reduced in proportion to

$$\frac1{u-S}-\frac1{u-S+\eta_1}=\frac{\eta_1}{(u-S)(u-S+\eta_1)},\qquad
\frac1u-\frac1{u+\eta_2}=\frac{\eta_2}{u(u+\eta_2)} .$$

The function $\eta/[a(a+\eta)]$ increases with $\eta$ and decreases with $a$. The first reduction, which has the larger $\eta$ and the smaller $a$, exceeds the second. For a subband at fixed energy, formula (5) therefore overestimates the increment everywhere in its range $u>S$.

*At the shifted threshold.* For the trapped device, put $u-S=0$ in place of $u$ in (6) and define $q=n/(CkT)$. If $C\ll D$, the density is still small compared with $DkT$, and the condition becomes

$$q=\ln\frac{D}{Cq}.\qquad(8)$$

The solution grows slowly with $D/C$ and is of order unity for ordinary barriers. The channel then conducts as if it had an overdrive $q\,kT$ where linear control predicts none. The divergence is thus cut off once $u-S$ comes down to a few $kT$.

### (e) A trapped density that varies along the gate

**Suppose that the threshold shift has a smooth maximum, $S(x)=S\,[1-(2x/L_g)^2]$ for $|x|<L_g/2$, and varies slowly on the scale of $d$. Does the resistance still diverge under linear charge control, and with the same power?**

**Solution.** Let $\delta=u-S$ be the overdrive left at the maximum. The local density is $C[u-S(x)]=C[\delta+S(2x/L_g)^2]$. With $s=2x/L_g$, and using the symmetry in $s$, equation (1) gives for the gated segment

$$R_g=\frac{L_g}{W\mu C}\int_0^1\frac{ds}{\delta+Ss^2}
=\frac{L_g}{W\mu C}\,\frac{1}{\sqrt{\delta S}}\arctan\sqrt{\frac S\delta}.$$

The resistance before trapping stays finite as $\delta\to0$, because $u\to S>0$. The arctangent tends to $\pi/2$, so

$$\Delta R_g\simeq\frac{L_g}{W\mu C}\,\frac{\pi}{2\sqrt{S\,(u-S)}} .$$

The increment still diverges, but as an inverse square root. Only a short piece of channel around the maximum comes close to depletion, and its length shrinks as $\sqrt\delta$ while its resistance per length grows as $1/\delta$. For a smooth maximum the divergence thus survives, with a smaller exponent than for a uniform sheet. The leading correction to this form is of relative size $(4/\pi)\sqrt{\delta/S}$, so it needs $\delta$ of order one percent of $S$. The thermal cutoff of part (d) applies here too, and for a shift of a few tenths of a volt at room temperature it sets in before the square-root form is reached.

## Second half: the access region, and a numerical comparison

The following is carried over. $R$ is the resistance at vanishing drain bias, the sum over segments of $\int dx/(W\mu n)$, where $W$ is the width, $\mu$ the mobility and $n$ the channel density. The gate has length $L_g$ and lies at a distance $d$ above the channel in a material of dielectric constant $\kappa$. The overdrive $u=V_G-V_T$ is counted from the threshold $V_T$ before trapping. A sheet of $N_t$ trapped electrons at depth $x_t$ below the gate shifts the threshold by $S=4\pi N_tx_t/\kappa$. With linear charge control, $n=Cu$ and $1/C=4\pi d/\kappa+\pi/m$, it adds

$$\Delta R_g=\frac{L_g}{W\mu C}\frac{S}{u(u-S)} .\qquad(5)$$

Thermal statistics, with the density of states $D=m/\pi$, keep this finite near $u=S$. Atomic units remain in force in the algebra.

### (f) Trapped charge in the ungated region

**A stretch of length $L_t$ between gate and drain, far from the gate edge, has channel density $n_a$. Then $N_s<n_a$ electrons per area are captured at the surface above it and stay there. Find the added resistance and its dependence on $V_G$. Explain why the same trapped electron acts differently here and under the gate.**

**Solution.** No electrode lies above this stretch. Take the field to be zero in the space above the surface and deep in the buffer. By Gauss's law the total charge per area between these two places vanishes. If $\sigma_f$ is the sum of all fixed charges before trapping, then $n_a=\sigma_f$. Afterward $0=\sigma_f-N_s-n$, so

$$n=n_a-N_s .$$

Each trapped electron removes one channel electron. Transition zones at the two ends of the stretch are neglected, which requires $L_t\gg d$. Equation (1) gives

$$\boxed{\;\Delta R_a=\frac{L_t}{W\mu}\left[\frac1{n_a-N_s}-\frac1{n_a}\right]=\frac{L_t}{W\mu}\,\frac{N_s}{n_a(n_a-N_s)}\;}\qquad(9)$$

The gate voltage does not appear, because neither $n_a$ nor $N_s$ depends on it. Formula (9) has the same structure as (5), with a density in place of an overdrive. It too becomes large when trapping nearly empties the channel, but that is reached by adding trapped charge and not by moving the gate.

Under the gate, the loss of channel electrons at fixed $V_G$ is $Cu-C(u-S)=CS$. From (4),

$$C=\frac{\kappa}{4\pi}\,\frac{1}{d+\kappa/4m},\qquad
\frac{CS}{N_t}=\frac{x_t}{d+\kappa/4m}.\qquad(10)$$

This ratio is below one. The rest of the compensating charge appears on the gate metal, which is connected to a voltage source and can supply it.

The access region can be viewed as the limit in which the gate is moved far away. If it is a distance $H$ above the surface, then $x_t\to H$ and $d\to H+d$ in (10). The loss per trapped electron tends to one as $H\to\infty$, while $C$, the response of the channel to the gate, tends to zero. The full effect of each trapped electron and the insensitivity to $V_G$ thus have one cause, the absence of a nearby gate.

Charge trapped under the gate adds a resistance that rises steeply as the gate voltage is lowered toward threshold, while charge trapped in the access region far from the gate adds one that does not depend on gate voltage. It remains to find how far from the gate is far enough, to compare the two increments numerically, and to estimate the neglected effects.
